# Excess noise of a 4H-SiC avalanche photodiode: hole versus electron injection: test program

```python
# Result under test: the local-model excess noise factor of an avalanche diode,
#   F = k*M + (1-k)*(2 - 1/M),   F = <N^2>/<N>^2,   M = <N>,
# N = final number of pairs per injected carrier (the primary counts as one),
# k = ionization coefficient of the other carrier / that of the injected one.
# For beta/alpha = 10 (holes/electrons) and M = 100 this gives 11.8 for hole
# injection and 982 for electron injection.
# Electrons drift toward +x from x = 0, holes toward -x from x = W.
# Independent roads: renewal equations for the first ionization of each carrier
# (linear algebra on a grid), and direct Monte Carlo simulation of avalanches.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import brentq

TARGET = 100.0
RATIO = 10.0                  # beta / alpha
K_HOLE, K_ELECTRON = 1 / RATIO, RATIO
WIDTH = 800.0                 # nm
CELLS = 400
SPACING = WIDTH / CELLS       # nm
x = np.linspace(0.0, WIDTH, CELLS + 1)
flat = np.ones_like(x)


def noise_formula(k, gain):
    return k * gain + (1 - k) * (2 - 1 / gain)


def gain_formula(k, integral):
    return (1 - k) / (np.exp(-(1 - k) * integral) - k)


def integral_formula(k, gain):
    return -np.log(k + (1 - k) / gain) / (1 - k)


def first_ionization(rate, dead_cells):
    """Quadrature matrix: start at node i, first ionization at node j >= i."""
    size = len(rate)
    cumulative = cumulative_trapezoid(rate, dx=SPACING, initial=0.0)
    i = np.arange(size)[:, None]
    j = np.arange(size)[None, :]
    active = i + dead_cells
    weight = SPACING * (j >= active) * (active < size - 1)
    weight = weight * np.where(j == active, 0.5, 1.0)
    weight = weight * np.where(j == size - 1, 0.5, 1.0)
    begin = cumulative[np.minimum(active, size - 1)]
    return weight * rate[None, :] * np.exp(-(cumulative[None, :] - begin))


def offspring_moments(alpha, beta, dead=(0, 0)):
    """First and second moments of pairs created by an electron (u) or hole (v)."""
    ke = first_ionization(alpha, dead[0])
    kh = first_ionization(beta[::-1], dead[1])[::-1, ::-1]
    size = len(alpha)
    one = np.eye(size)
    factor = lu_factor(np.block([[one - 2 * ke, -ke], [-kh, one - 2 * kh]]))
    u, v = np.split(lu_solve(factor, np.r_[ke.sum(1), kh.sum(1)]), 2)
    source_e = ke @ (1 + 4 * u + 2 * v + 2 * u**2 + 4 * u * v)
    source_h = kh @ (1 + 4 * v + 2 * u + 2 * v**2 + 4 * u * v)
    u2, v2 = np.split(lu_solve(factor, np.r_[source_e, source_h]), 2)
    return u, v, u2, v2


def gain_and_noise(moments, carrier):
    u, v, u2, v2 = moments
    first, second = (u[0], u2[0]) if carrier == "electron" else (v[-1], v2[-1])
    gain = 1 + first
    return gain, (1 + 2 * first + second) / gain**2


def tune(rates, carrier, start, step, dead=(0, 0)):
    """Raise a bias-like parameter from low gain until the gain is TARGET."""
    def excess(p):
        moments = offspring_moments(*rates(p), dead)
        return 1 / gain_and_noise(moments, carrier)[0] - 1 / TARGET
    low = start
    assert excess(low) > 0
    for _ in range(60):
        if excess(low + step) < 0:
            break
        low += step
    else:
        raise AssertionError("target gain was not bracketed")
    root = brentq(excess, low, low + step, xtol=1e-12)
    return root, offspring_moments(*rates(root), dead)


def close(value, reference, relative):
    return abs(value / reference - 1) < relative


# ---- headline values and their independent calculation at gain 100
f_hole = noise_formula(K_HOLE, TARGET)
f_electron = noise_formula(K_ELECTRON, TARGET)
assert abs(f_hole - 11.8) < 0.05 and abs(f_electron - 982) < 0.5


def uniform_rates(hole_integral):
    beta = hole_integral / WIDTH * flat
    return beta / RATIO, beta


b_hole, m_hole = tune(uniform_rates, "hole", 2.0, 0.1)
b_electron, m_electron = tune(uniform_rates, "electron", 2.0, 0.1)
f_hole_num = gain_and_noise(m_hole, "hole")[1]
f_electron_num = gain_and_noise(m_electron, "electron")[1]
assert close(f_hole_num, f_hole, 1e-3)
assert close(f_electron_num, f_electron, 1e-3)
b_hole_formula = integral_formula(K_HOLE, TARGET)
b_electron_formula = RATIO * integral_formula(K_ELECTRON, TARGET)
assert close(b_hole, b_hole_formula, 1e-3)
assert close(b_electron, b_electron_formula, 1e-3)

# ---- both injections at one bias
same_bias_me = 1 + (TARGET - 1) / RATIO
same_bias_fe = noise_formula(K_ELECTRON, same_bias_me)
numeric_me, numeric_fe = gain_and_noise(m_hole, "electron")
assert close(numeric_me, same_bias_me, 2e-3)
assert close(numeric_fe, same_bias_fe, 2e-3)
same_bias_mh = 1 + RATIO * (TARGET - 1)
assert close(gain_and_noise(m_electron, "hole")[0], same_bias_mh, 2e-3)

# ---- mean and variance for a pair born anywhere inside the layer
u, v, u2, v2 = m_hole
n_mean = 1 + u + v
n_variance = u2 - u**2 + v2 - v**2
growth = (1 - 1 / RATIO) * b_hole / WIDTH
assert np.allclose(n_mean, n_mean[0] * np.exp(growth * x), rtol=2e-3)
c_value = K_HOLE * TARGET**2 - 2 * K_HOLE * TARGET - (1 - K_HOLE)
assert np.allclose(n_variance, n_mean**2 + c_value * n_mean, rtol=3e-3)

# ---- the coefficient profile drops out when the ratio is constant
profile = 1 + 0.8 * np.cos(np.pi * x / WIDTH)


def shaped_rates(hole_integral):
    beta = hole_integral / WIDTH * profile
    return beta / RATIO, beta


f_shaped = {}
for carrier, expected in (("hole", f_hole), ("electron", f_electron)):
    _, moments = tune(shaped_rates, carrier, 2.0, 0.1)
    f_shaped[carrier] = gain_and_noise(moments, carrier)[1]
    assert close(f_shaped[carrier], expected, 2e-3)

# ---- electron multiplication with hole feedback switched off
_, moments = tune(lambda a: (a / WIDTH * flat, 0 * flat), "electron", 4.0, 0.1)
f_no_feedback = gain_and_noise(moments, "electron")[1]
assert close(f_no_feedback, noise_formula(0.0, TARGET), 2e-3)


# ---- Monte Carlo of single avalanches at a lower gain; layer width = 1
def simulate(count, hole_start, alpha, beta, rng):
    position = np.full(count, 1.0 if hole_start else 0.0)
    is_hole = np.full(count, hole_start)
    owner = np.arange(count)
    pairs = np.ones(count)
    while position.size:
        path = rng.exponential(size=position.size)
        path /= np.where(is_hole, beta, alpha)
        position = np.where(is_hole, position - path, position + path)
        inside = (position > 0) & (position < 1)
        position, is_hole, owner = position[inside], is_hole[inside], owner[inside]
        pairs += np.bincount(owner, minlength=count)
        newborn = np.zeros(position.size, dtype=bool)
        is_hole = np.concatenate([is_hole, newborn, ~newborn])
        position, owner = np.tile(position, 3), np.tile(owner, 3)
    return pairs


def sample_noise(sample):
    return np.mean(sample**2) / np.mean(sample)**2


def mixed_noise(fraction, mh, me):
    mean = (1 - fraction) * mh + fraction * me
    square = (1 - fraction) * noise_formula(K_HOLE, mh) * mh**2
    square += fraction * noise_formula(K_ELECTRON, me) * me**2
    return mean, square / mean**2


rng = np.random.default_rng(12345)
mc_mh = 20.0
mc_beta = integral_formula(K_HOLE, mc_mh)
mc_me = gain_formula(K_ELECTRON, mc_beta / RATIO)
holes = simulate(200000, True, mc_beta / RATIO, mc_beta, rng)
electrons = simulate(400000, False, mc_beta / RATIO, mc_beta, rng)
# tolerances are several standard errors of these heavy-tailed samples
assert close(holes.mean(), mc_mh, 0.03)
assert close(electrons.mean(), mc_me, 0.03)
assert close(sample_noise(holes), noise_formula(K_HOLE, mc_mh), 0.10)
assert close(sample_noise(electrons), noise_formula(K_ELECTRON, mc_me), 0.12)
mixture = np.concatenate([holes, electrons[:len(holes) // 9]])
assert close(sample_noise(mixture), mixed_noise(0.1, mc_mh, mc_me)[1], 0.10)

# ---- worked example: rough typical 4H-SiC inputs
field_ref = 2.5               # MV/cm
beta_ref_cm = 3.0e4           # 1/cm at the reference field
slope_h, slope_e = 5.0, 9.0   # d ln(coefficient) / d ln(field) at reference
beta_ref = beta_ref_cm * 1e-7  # 1/nm


def bias_volts(hole_integral):
    inverse_field = 1 - np.log(hole_integral / WIDTH / beta_ref) / slope_h
    return field_ref / inverse_field * 0.1 * WIDTH   # 1 MV/cm = 0.1 V/nm


b_break = np.log(RATIO) / (1 - 1 / RATIO)
v_hole, v_electron, v_break = map(
    bias_volts, (b_hole_formula, b_electron_formula, b_break))
assert v_hole < v_electron < v_break

# dead space: mean ionization paths keep the ratio 10
threshold_e, threshold_h = 10.0, 8.0                 # eV
dead_e = threshold_e / (0.1 * field_ref)             # nm
dead_h = threshold_h / (0.1 * field_ref)             # nm
dead = (round(dead_e / SPACING), round(dead_h / SPACING))
assert np.allclose(np.array(dead) * SPACING, [dead_e, dead_h])


def dead_space_rates(hole_integral):
    hole_path = WIDTH / hole_integral
    electron_path = RATIO * hole_path
    return flat / (electron_path - dead_e), flat / (hole_path - dead_h)


f_dead = {}
for carrier in ("hole", "electron"):
    _, moments = tune(dead_space_rates, carrier, 1.5, 0.1, dead)
    f_dead[carrier] = gain_and_noise(moments, carrier)[1]

# field-dependent ratio in an n-type layer; the field peaks at x = 0
doping = 1.0e16               # 1/cm^3
permittivity = 9.7            # relative
field_drop = (sc.e * doping * 1e6 * WIDTH * 1e-9
              / (permittivity * sc.epsilon_0) * 1e-8)    # MV/cm


def doped_rates(mean_field_ratio):
    field = field_ref * mean_field_ratio + field_drop * (0.5 - x / WIDTH)
    shift = field_ref / field - 1
    alpha = beta_ref / RATIO * np.exp(-slope_e * shift)
    return alpha, beta_ref * np.exp(-slope_h * shift)


f_doped, ratio_ends = {}, {}
for carrier in ("hole", "electron"):
    root, moments = tune(doped_rates, carrier, 0.9, 0.01)
    f_doped[carrier] = gain_and_noise(moments, carrier)[1]
    a_doped, b_doped = doped_rates(root)
    ratio_ends[carrier] = (b_doped[0] / a_doped[0], b_doped[-1] / a_doped[-1])

mixed_gain, mixed_f = mixed_noise(0.1, TARGET, same_bias_me)

# warming at fixed bias acts like a small relative fall of the field
field_temperature = 1.0e-4    # 1/K, relative rise of breakdown field


def warmed_integral(hole_integral, volts):
    field = volts / WIDTH / 0.1
    cooler_equivalent = field * (1 - field_temperature)
    change = slope_h * (field_ref / cooler_equivalent - field_ref / field)
    return hole_integral * np.exp(-change)


warm_mh = gain_formula(K_HOLE, warmed_integral(b_hole_formula, v_hole))
warm_me = gain_formula(
    K_ELECTRON, warmed_integral(b_electron_formula, v_electron) / RATIO)

# band-to-band tunnelling exponent for a triangular barrier
gap_ev, tunnel_mass = 3.26, 0.2
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * sc.m_e)
                   * (gap_ev * sc.e)**1.5
                   / (3 * sc.e * sc.hbar * field_ref * 1e8))

print(f"target gain: {TARGET:.0f}; beta/alpha: {RATIO:.0f}")
print(f"F hole injection, formula: {f_hole:.3f}")
print(f"F hole injection, renewal equations: {f_hole_num:.3f}")
print(f"F electron injection, formula: {f_electron:.2f}")
print(f"F electron injection, renewal equations: {f_electron_num:.2f}")
print(f"ratio of the two noise factors: {f_electron / f_hole:.1f}")
print(f"F nonuniform profile, hole: {f_shaped['hole']:.3f}")
print(f"F nonuniform profile, electron: {f_shaped['electron']:.2f}")
print(f"F electron, no hole feedback: {f_no_feedback:.3f}")
print(f"constant C at hole gain 100: {c_value:.1f}")
print(f"integral of beta, hole gain 100: {b_hole_formula:.4f}")
print(f"integral of beta, electron gain 100: {b_electron_formula:.4f}")
print(f"integral of beta, breakdown: {b_break:.4f}")
print(f"electron gain at hole-gain-100 bias: {same_bias_me:.1f}")
print(f"electron F at hole-gain-100 bias: {same_bias_fe:.1f}")
print(f"hole gain at electron-gain-100 bias: {same_bias_mh:.0f}")
print(f"Monte Carlo hole gain: {holes.mean():.2f} (formula {mc_mh:.2f})")
print(f"Monte Carlo hole F: {sample_noise(holes):.2f} "
      f"(formula {noise_formula(K_HOLE, mc_mh):.2f})")
print(f"Monte Carlo electron gain: {electrons.mean():.2f} "
      f"(formula {mc_me:.2f})")
print(f"Monte Carlo electron F: {sample_noise(electrons):.2f} "
      f"(formula {noise_formula(K_ELECTRON, mc_me):.2f})")
print(f"layer width: {WIDTH:.0f} nm; reference field: {field_ref:.1f} MV/cm")
print(f"rough beta at reference field: {beta_ref_cm:.1e} 1/cm")
print(f"rough log slopes, hole and electron: {slope_h:.0f}, {slope_e:.0f}")
print(f"layer bias, hole gain 100: {v_hole:.2f} V")
print(f"layer bias, electron gain 100: {v_electron:.2f} V")
print(f"layer bias, breakdown: {v_break:.2f} V")
print(f"margin below breakdown, hole gain 100: {v_break - v_hole:.2f} V")
print(f"margin below breakdown, electron gain 100: "
      f"{v_break - v_electron:.2f} V")
print(f"rough thresholds, hole and electron: "
      f"{threshold_h:.0f}, {threshold_e:.0f} eV")
print(f"dead spaces, hole and electron: {dead_h:.0f}, {dead_e:.0f} nm")
print(f"F with dead space, hole: {f_dead['hole']:.2f}")
print(f"F with dead space, electron: {f_dead['electron']:.0f}")
print(f"rough doping: {doping:.0e} 1/cm^3; permittivity: {permittivity:.1f}")
print(f"field drop across layer: {field_drop:.3f} MV/cm")
for carrier in ("hole", "electron"):
    left, right = ratio_ends[carrier]
    print(f"beta/alpha at x=0 and x=W, {carrier} gain 100: "
          f"{left:.2f}, {right:.2f}")
    print(f"F with field-dependent ratio, {carrier}: {f_doped[carrier]:.2f}")
print(f"gain with 10 percent electron injection: {mixed_gain:.1f}")
print(f"F with 10 percent electron injection: {mixed_f:.2f}")
print(f"rough breakdown-field rise: {field_temperature:.0e} per K")
print(f"hole gain after 1 K warming from 100: {warm_mh:.1f}")
print(f"electron gain after 1 K warming from 100: {warm_me:.1f}")
print(f"rough gap: {gap_ev:.2f} eV; tunnel mass: {tunnel_mass:.1f} m_e")
print(f"tunnelling exponent: {tunnel_exponent:.0f}; "
      f"factor: {np.exp(-tunnel_exponent):.0e}")
print("all assertions hold")
```

Running it gives:

```
target gain: 100; beta/alpha: 10
F hole injection, formula: 11.791
F hole injection, renewal equations: 11.791
F electron injection, formula: 982.09
F electron injection, renewal equations: 982.15
ratio of the two noise factors: 83.3
F nonuniform profile, hole: 11.792
F nonuniform profile, electron: 982.16
F electron, no hole feedback: 1.990
constant C at hole gain 100: 979.1
integral of beta, hole gain 100: 2.4627
integral of beta, electron gain 100: 2.5484
integral of beta, breakdown: 2.5584
electron gain at hole-gain-100 bias: 10.9
electron F at hole-gain-100 bias: 91.8
hole gain at electron-gain-100 bias: 991
Monte Carlo hole gain: 19.90 (formula 20.00)
Monte Carlo hole F: 3.73 (formula 3.75)
Monte Carlo electron gain: 2.90 (formula 2.90)
Monte Carlo electron F: 14.15 (formula 14.10)
layer width: 800 nm; reference field: 2.5 MV/cm
rough beta at reference field: 3.0e+04 1/cm
rough log slopes, hole and electron: 5, 9
layer bias, hole gain 100: 201.04 V
layer bias, electron gain 100: 202.43 V
layer bias, breakdown: 202.59 V
margin below breakdown, hole gain 100: 1.55 V
margin below breakdown, electron gain 100: 0.16 V
rough thresholds, hole and electron: 8, 10 eV
dead spaces, hole and electron: 32, 40 nm
F with dead space, hole: 10.26
F with dead space, electron: 728
rough doping: 1e+16 1/cm^3; permittivity: 9.7
field drop across layer: 0.149 MV/cm
beta/alpha at x=0 and x=W, hole gain 100: 8.70, 11.01
F with field-dependent ratio, hole: 11.35
beta/alpha at x=0 and x=W, electron gain 100: 8.52, 10.76
F with field-dependent ratio, electron: 936.53
gain with 10 percent electron injection: 91.1
F with 10 percent electron injection: 12.92
rough breakdown-field rise: 1e-04 per K
hole gain after 1 K warming from 100: 98.7
electron gain after 1 K warming from 100: 88.9
rough gap: 3.26 eV; tunnel mass: 0.2 m_e
tunnelling exponent: 72; factor: 6e-32
all assertions hold
```
